# Even-order superlattice satellites: their extinction and return: a program that tests the result

```python
# Result under test: kinematic satellites of a superlattice whose period holds
# N planes of A (spacing dA, amplitude fA) and N planes of B (dB, fB).
# Satellite m of main reflection l lies at q = 2 pi (2 N l + m) / period.
# With eta = (dA-dB)/(dA+dB) and phi = pi (2 N l + m) eta / 2,
#   F = +-(sin phi if m even, cos phi if m odd)
#       * [fA/sin((pi m/2+phi)/N) - fB/sin((pi m/2-phi)/N)],
# so even satellites vanish for equal spacing and in general return when phi
# is not zero; special cases below keep some of them absent.
# Each plane is at the centre of its own slab of thickness dA or dB.
import numpy as np
from scipy.constants import physical_constants

pi = np.pi


def plane_sum(f, d, q):
    """Direct sum over planes at the centres of slabs of thickness d."""
    z = np.cumsum(d) - d / 2
    return np.sum(f * np.exp(1j * q * z))


def blocks(a, b, n_a, n_b):
    return np.concatenate([np.full(n_a, a), np.full(n_b, b)])


def direct(fA, fB, N, l, m, eta):
    """Direct sum with phase origin at the centre of layer A."""
    dA, dB = 1 + eta, 1 - eta
    q = 2 * pi * (2 * N * l + m) / (2 * N)
    total = plane_sum(blocks(fA, fB, N, N), blocks(dA, dB, N, N), q)
    return total * np.exp(-1j * q * N * dA / 2)


def sign_of(N, l, m):
    return 1 - 2 * ((N * l + m // 2 + l) % 2)


def closed(fA, fB, N, l, m, eta):
    phi = pi * (2 * N * l + m) * eta / 2
    bracket = (fA / np.sin((pi * m / 2 + phi) / N)
               - fB / np.sin((pi * m / 2 - phi) / N))
    parity = np.sin(phi) if m % 2 == 0 else np.cos(phi)
    return sign_of(N, l, m) * parity * bracket


# Closed form, including sign, against direct sums with complex amplitudes
for N in (7, 12, 20):
    for l in (0, 1, 2):
        for m in (-5, -4, -3, -2, -1, 0, 1, 2, 3, 4, 5):
            if 2 * N * l + m == 0:
                continue
            for eta in (-0.0031, 0.0017, 0.013):
                a = direct(43 + 2j, 30 - 1j, N, l, m, eta)
                b = closed(43 + 2j, 30 - 1j, N, l, m, eta)
                assert abs(a - b) < 1e-8 * (1 + abs(b))

# Equal spacing: even orders vanish, odd orders and main peak follow the law
for N in (7, 20):
    for m in range(1, 2 * N):
        amp = abs(direct(43 + 2j, 30 - 1j, N, 2, m, 0.0))
        law = 0 if m % 2 == 0 else abs(13 + 3j) / abs(np.sin(pi * m / (2 * N)))
        assert abs(amp - law) < 1e-8 * (1 + law)
    assert abs(abs(direct(43, 30, N, 2, 0, 0.0)) - 73 * N) < 1e-8 * N

# Finite stacks: an odd satellite grows as M^2, an even position stays bounded


def max_intensity(M, m, N=20):
    f = np.tile(blocks(43.0, 30.0, N, N), M)
    z = np.arange(len(f)) + 0.5
    qs = (2 * pi * (2 * N + m) + np.linspace(-0.5, 0.5, 201)) / (2 * N)
    return max(abs(np.sum(f * np.exp(1j * q * z)))**2 for q in qs)


growth_odd = max_intensity(80, 1) / max_intensity(20, 1)
growth_even = max_intensity(80, 2) / max_intensity(20, 2)
assert abs(growth_odd - 16) < 0.2 and growth_even < 1.3

# Small spacing difference: two-term expansion and the two scaling laws


def two_terms(fA, fB, N, l, m, eta):
    phi, th = pi * (2 * N * l + m) * eta / 2, pi * m / (2 * N)
    s = np.sin(th)
    return sign_of(N, l, m) * phi * (
        (fA - fB) / s - phi * (fA + fB) * np.cos(th) / (N * s**2))


h = 2e-5
err = [abs(direct(43, 30, 20, 2, 2, e) - two_terms(43, 30, 20, 2, 2, e))
       for e in (h, 2 * h)]
assert abs(err[1] / err[0] - 8) < 0.6  # remainder is cubic
ratio_contrast = abs(direct(43, 30, 20, 2, 2, 2*h) / direct(43, 30, 20, 2, 2, h))
ratio_none = abs(direct(36, 36, 20, 2, 2, 2*h) / direct(36, 36, 20, 2, 2, h))
assert abs(ratio_contrast - 2) < 0.03 and abs(ratio_none - 4) < 0.03

# Special cases: phi = pi removes order 4, but order 2 is then B's own peak
assert abs(direct(43, 30, 20, 2, 4, 2 / 84)) < 1e-8
assert abs(abs(direct(43, 30, 20, 2, 2, 2 / 82)) - 20 * 30) < 1e-7
# The bracket can vanish on one side of the main peak only
eta0 = -0.00124
phi0 = pi * 78 * eta0 / 2
f_ratio = np.sin((-pi + phi0) / 20) / np.sin((-pi - phi0) / 20)
assert abs(direct(30 * f_ratio, 30, 20, 2, -2, eta0)) < 1e-8
assert abs(direct(30 * f_ratio, 30, 20, 2, 2, eta0)) > 1

# Equal thickness with unequal spacing: even absolute orders remain absent,
# except where one layer is at its own Bragg position
for k in range(1, 71):
    amp = abs(plane_sum(blocks(43.0, 30.0, 21, 20),
                        blocks(1 / 21, 1 / 20, 21, 20), 2 * pi * k))
    law = (21 * 43 if k % 21 == 0 else 0) + (20 * 30 if k % 20 == 0 else 0)
    assert abs(amp - law) < 1e-7


def smooth(x):
    return 0.25 * np.roll(x, 1) + 0.5 * x + 0.25 * np.roll(x, -1)


# Equal spacing: the same symmetric smoothing at both interfaces keeps the zero,
# smoothing only one interface breaks it. Interfaces that are mirror images with
# a lopsided profile can break it too.
x_sharp = blocks(0.0, 1.0, 20, 20)
x_one = x_sharp.copy()
x_one[19], x_one[20] = 0.25, 0.75
q_even = 2 * pi * 82 / 40
like = abs(plane_sum(43 - 13 * smooth(x_sharp), np.ones(40), q_even))
unlike = abs(plane_sum(43 - 13 * x_one, np.ones(40), q_even))
assert like < 1e-8 and unlike > 0.5

# GaAs/AlAs example near 004; rough illustrative inputs, lengths in nm.
# Amplitudes and intensities are for the exact satellite positions. The maxima of
# the even satellites of a finite stack lie slightly to one side and are higher,
# here by about 15 per cent at +2 and 40 per cent at -2 without a substrate.
N, M, l = 20, 60, 2
dA, dB = 0.2827, 0.2834
fGa, fAl, fAs = 21.0, 8.0, 22.0
wavelength, absorption_length = 0.154, 30000.0
period = N * (dA + dB)
eta = (dA - dB) / (dA + dB)
orders = np.arange(-3, 4)


def q_of(m):
    return 2 * pi * (2 * N * l + m) / period


def cell_f(m):
    q = q_of(m)
    return (fGa + fAs * np.cos(q * dA / 2), fAl + fAs * np.cos(q * dB / 2))


def profile_amp(x, m, d_A=dA, d_B=dB):
    """Amplitude of one period for Al fraction x in each cation plane."""
    d = d_A + (d_B - d_A) * x
    q = 2 * pi * (len(x) * l + m) / d.sum()
    f = fGa + (fAl - fGa) * x + fAs * np.cos(q * d / 2)
    return abs(plane_sum(f, d, q))


F, F_equal = {}, {}
d_mean = (dA + dB) / 2
for m in orders:
    m = int(m)
    F[m] = abs(closed(*cell_f(m), N, l, m, eta))
    # atom-by-atom sum: cations at slab centres, whole As planes at slab edges
    d = blocks(dA, dB, N, N)
    edge = np.cumsum(d) - d
    atoms = (plane_sum(blocks(fGa, fAl, N, N), d, q_of(m))
             + fAs * np.sum(np.exp(1j * q_of(m) * edge)))
    assert abs(abs(atoms) - F[m]) < 1e-7 * (1 + F[m])
    F_equal[m] = profile_amp(x_sharp, m, d_mean, d_mean)
assert F_equal[2] < 1e-8 and F_equal[-2] < 1e-8 and F[2] > F[-2] > 1

# Neglected effects: multiple reflection by plane-by-plane recursion
r_e = physical_constants['classical electron radius'][0] * 1e9
a_par = 2 * dA
q_all = np.array([q_of(int(m)) for m in orders])
sin_th = q_all * wavelength / (4 * pi)
g = r_e * wavelength * (2 / a_par**2) / sin_th  # reflection per unit amplitude
f_cells = [fGa + fAs * np.cos(q_all * dA / 2), fAl + fAs * np.cos(q_all * dB / 2)]
r_cells = [-1j * g * f for f in f_cells]
R, d_previous = np.zeros(len(orders), complex), dA
for kind in np.tile(blocks(0, 1, N, N), M):
    d_here = dB if kind else dA
    r = r_cells[kind]
    back = R * np.exp(1j * q_all * (d_previous + d_here) / 2)
    R = r + (1 - abs(r)**2) * back / (1 - r * back)
    d_previous = d_here
kin = M * g * np.array([F[int(m)] for m in orders])
for i, m in enumerate(orders):
    if m != 0:
        assert abs(abs(R[i]) / kin[i] - 1) < 0.02
assert abs(R[3]) < kin[3]

mixed = {m: profile_amp(smooth(x_sharp), m) for m in (-2, 2)}
more_A = {m: profile_amp(blocks(0.0, 1.0, 21, 19), m) for m in (-2, 2)}
more_B = {m: profile_amp(blocks(0.0, 1.0, 19, 21), m) for m in (-2, 2)}
assert more_A[2] < 0.2 * F[2] and more_B[-2] < 0.2 * F[-2]
assert more_A[-2] > F[-2] and more_B[2] > F[2]
tail = {m: cell_f(m)[0] / abs(2 * np.sin(q_of(m) * dA / 2)) / (M * F[m])
        for m in (-2, 2)}
delta_diff = r_e * wavelength**2 * 4 * (31 - 13) / a_par**3 / (2 * pi)
refraction = delta_diff / sin_th[3]**2 / abs((dA - dB) / d_mean)
transmission = np.exp(-2 * M * period / (absorption_length * sin_th[3]))

print(f"planes per layer N = {N}, periods M = {M}, main index l = {l}")
print(f"spacing GaAs = {dA:.4f} nm, AlAs = {dB:.4f} nm (rough)")
print(f"amplitudes Ga, Al, As = {fGa:.0f}, {fAl:.0f}, {fAs:.0f} electrons (rough)")
print(f"wavelength = {wavelength:.3f} nm (rough)")
print(f"period = {period:.3f} nm, stack thickness = {M*period:.1f} nm")
print(f"thickness difference tA-tB = {N*(dA-dB):.4f} nm")
print(f"eta = {eta:.6f}")
print("order, 2theta (deg), phi (rad), |F| equal d, |F| actual d, I/I0 actual")
for i, m in enumerate(orders):
    m = int(m)
    phi = pi * (2 * N * l + m) * eta / 2
    print(f"{m:+d}  {2*np.degrees(np.arcsin(sin_th[i])):.3f}  {phi:.4f}  "
          f"{F_equal[m]:.2f}  {F[m]:.2f}  {(F[m]/F[0])**2:.3e}")
for m in (-2, 2):
    fa, fb = cell_f(m)
    print(f"order {m:+d}: fA = {fa:.3f}, fB = {fb:.3f} electrons, "
          f"two-term |F| = {abs(two_terms(fa, fb, N, l, m, eta)):.2f}")
print(f"I(+2)/I(+1) = {(F[2]/F[1])**2:.5f}, I(-2)/I(-1) = {(F[-2]/F[-1])**2:.5f}")
print(f"peak growth, M 20 to 80: odd {growth_odd:.2f}, even {growth_even:.2f}")
print(f"amplitude ratio on doubling eta: contrast {ratio_contrast:.3f}, "
      f"no contrast {ratio_none:.3f}")
print("neglected effects, |F| in electrons at orders -2 and +2:")
print(f"  mixing over three planes: {mixed[-2]:.2f}, {mixed[2]:.2f}")
print(f"  21 GaAs + 19 AlAs planes: {more_A[-2]:.2f}, {more_A[2]:.2f}")
print(f"  19 GaAs + 21 AlAs planes: {more_B[-2]:.2f}, {more_B[2]:.2f}")
print(f"substrate tail / satellite amplitude: {tail[-2]:.3f}, {tail[2]:.3f}")
print(f"main-peak reflectivity: kinematic {kin[3]**2:.4f}, "
      f"recursion {abs(R[3])**2:.4f}")
print(f"order +2 reflectivity: kinematic {kin[5]**2:.3e}, "
      f"recursion {abs(R[5])**2:.3e}")
print(f"refraction contrast / spacing contrast = {refraction:.4f}")
print(f"absorption length = {absorption_length/1000:.0f} um (rough)")
print(f"two-way transmission through whole stack = {transmission:.3f}")
print("success")
```

It prints:

```
planes per layer N = 20, periods M = 60, main index l = 2
spacing GaAs = 0.2827 nm, AlAs = 0.2834 nm (rough)
amplitudes Ga, Al, As = 21, 8, 22 electrons (rough)
wavelength = 0.154 nm (rough)
period = 11.322 nm, stack thickness = 679.3 nm
thickness difference tA-tB = -0.0140 nm
eta = -0.001237
order, 2theta (deg), phi (rad), |F| equal d, |F| actual d, I/I0 actual
-3  63.158  -0.1496  55.69  45.31  9.711e-04
-2  64.075  -0.1515  0.00  9.17  3.976e-05
-1  64.996  -0.1534  165.69  74.65  2.636e-03
+0  65.923  -0.1554  1460.00  1454.12  1.000e+00
+1  66.854  -0.1573  165.69  258.25  3.154e-02
+2  67.790  -0.1593  0.00  16.97  1.362e-04
+3  68.732  -0.1612  55.69  65.58  2.034e-03
order -2: fA = 42.702, fB = 29.755 electrons, two-term |F| = 9.18
order +2: fA = 42.756, fB = 29.701 electrons, two-term |F| = 17.00
I(+2)/I(+1) = 0.00432, I(-2)/I(-1) = 0.01509
peak growth, M 20 to 80: odd 15.99, even 0.99
amplitude ratio on doubling eta: contrast 1.991, no contrast 4.000
neglected effects, |F| in electrons at orders -2 and +2:
  mixing over three planes: 8.95, 16.57
  21 GaAs + 19 AlAs planes: 18.46, 0.19
  19 GaAs + 21 AlAs planes: 0.36, 33.35
substrate tail / satellite amplitude: 0.237, 0.141
main-peak reflectivity: kinematic 0.1896, recursion 0.1679
order +2 reflectivity: kinematic 2.458e-05, recursion 2.458e-05
refraction contrast / spacing contrast = 0.0058
absorption length = 30 um (rough)
two-way transmission through whole stack = 0.920
success
```
